# Correlated Sampling for the Slope of the H2+ Energy: test program

```python
"""
Variance of the finite-difference slope D = (E(R+h) - E(R-h)) / (2h) of the
variational Monte Carlo energy of H2+ (clamped protons at z = +R/2 and -R/2).

Result under test, for N uncorrelated points:
  independent runs : N Var D = (s2(R+h) + s2(R-h)) / (4 h^2), s2 = Var(E_L)
  correlated points: N Var D -> V0, finite for h -> 0, if the trial function
                     obeys the electron-nucleus cusp; otherwise it grows as 1/h.
Trial function: psi = exp(-zeta ra) + exp(-zeta rb); ra, rb = distances to the
protons; E_L = (H psi)/psi. The cusp holds if zeta = 1 + exp(-zeta R).
Atomic units inside the program (hartree, bohr).
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.special import lambertw
from scipy.optimize import minimize_scalar
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
BOHR_ANGSTROM = physical_constants["Bohr radius"][0] * 1e10
R0 = 2.0


def zeta_cusp(R):
    """Exponent that removes the 1/r divergence of E_L at both protons."""
    return 1.0 + lambertw(R * np.exp(-R)).real / R


def zeta_fixed(R):
    """Exponent of the free atom, which violates the cusp in the molecule."""
    return 1.0


def psi_and_local_energy(x2, z, R, zeta):
    """x2 = squared distance from the axis, z = coordinate along the axis."""
    ra = np.sqrt(x2 + (z - R / 2) ** 2)
    rb = np.sqrt(x2 + (z + R / 2) ** 2)
    a, b = np.exp(-zeta * ra), np.exp(-zeta * rb)
    psi = a + b
    e_loc = (-zeta**2 / 2 + (zeta * a / psi - 1) / ra
             + (zeta * b / psi - 1) / rb + 1 / R)
    return psi, e_loc


def closed_energy(R):
    """Two-centre energy from analytic integrals, cusp exponent (mpmath)."""
    R = mp.mpf(R)
    k = 1 + mp.re(mp.lambertw(R * mp.exp(-R))) / R
    x = k * R
    overlap = mp.exp(-x) * (1 + x + x**2 / 3)
    coulomb = (1 - (1 + x) * mp.exp(-2 * x)) / R
    exchange = k * mp.exp(-x) * (1 + x)
    h_aa = k**2 / 2 - k - coulomb
    h_ab = -k**2 * overlap / 2 + (k - 2) * exchange
    return (h_aa + h_ab) / (1 + overlap) + 1 / R


# ---------- quadrature grid resolving a proton displaced by +-s/2 ----------
MU_NODES, MU_WEIGHTS = np.polynomial.legendre.leggauss(300)
NU_NODES, NU_WEIGHTS = np.polynomial.legendre.leggauss(100)


def grid(R, s, r_max=25.0):
    """Spheroidal grid with foci at z = R/2 +- s/2.

    A smooth partition between the protons, times two, covers all space for
    integrands that are even in z.
    """
    mu_max = np.arccosh(2 * r_max / s)
    mu = (mu_max * (MU_NODES + 1) / 2)[:, None]
    nu = (np.pi * (NU_NODES + 1) / 2)[None, :]
    weight = (mu_max / 2 * MU_WEIGHTS)[:, None] * (np.pi / 2 * NU_WEIGHTS)
    dz = s / 2 * np.cosh(mu) * np.cos(nu)
    x2 = (s / 2 * np.sinh(mu) * np.sin(nu)) ** 2
    volume = (2 * np.pi * (s / 2) ** 3 * np.sinh(mu) * np.sin(nu)
              * (np.sinh(mu) ** 2 + np.sin(nu) ** 2)) * weight
    ra4 = (x2 + dz**2) ** 2
    rb4 = (x2 + (dz + R) ** 2) ** 2
    return x2, R / 2 + dz, volume * 2 * rb4 / (ra4 + rb4)


def energy_and_variance(R, zeta):
    x2, z, vol = grid(R, 1e-5)
    psi, e_loc = psi_and_local_energy(x2, z, R, zeta)
    prob = vol * psi**2
    prob = prob / prob.sum()
    energy = np.sum(prob * e_loc)
    return energy, np.sum(prob * (e_loc - energy) ** 2)


def correlated_variance(R, h, zeta_of_R):
    """N Var D of the reweighted estimator at large N, from its definition."""
    x2, z, vol = grid(R, h)
    psi0, _ = psi_and_local_energy(x2, z, R, zeta_of_R(R))
    rho0 = psi0**2 / np.sum(vol * psi0**2)
    parts = []
    for Rs in (R + h, R - h):
        psi, e_loc = psi_and_local_energy(x2, z, Rs, zeta_of_R(Rs))
        rho = psi**2 / np.sum(vol * psi**2)
        parts.append(rho * (e_loc - np.sum(vol * rho * e_loc)))
    return np.sum(vol * ((parts[0] - parts[1]) / (2 * h)) ** 2 / rho0)


def density_at_proton(R, zeta):
    x = zeta * R
    overlap = np.exp(-x) * (1 + x + x**2 / 3)
    return zeta**3 / np.pi * (1 + np.exp(-x)) ** 2 / (2 * (1 + overlap))


# ---------- symbolic check of E_L, and its derivative with respect to R -----
xs, zs, Rs_, ks = sp.symbols("x z R k", positive=True)
ra_s = sp.sqrt(xs**2 + (zs - Rs_ / 2) ** 2)
rb_s = sp.sqrt(xs**2 + (zs + Rs_ / 2) ** 2)
a_s, b_s = sp.exp(-ks * ra_s), sp.exp(-ks * rb_s)
psi_s = a_s + b_s
laplacian = (sp.diff(psi_s, xs, 2) + sp.diff(psi_s, xs) / xs
             + sp.diff(psi_s, zs, 2))
direct = -laplacian / (2 * psi_s) - 1 / ra_s - 1 / rb_s + 1 / Rs_
for point in ((0.7, 0.3, 2.0, 1.1), (0.2, 1.4, 1.7, 0.9)):
    value = float(direct.subs(dict(zip((xs, zs, Rs_, ks), point))).evalf())
    _, formula = psi_and_local_energy(point[0] ** 2, *point[1:])
    assert abs(value - formula) < 1e-10

e_loc_s = (-ks**2 / 2 + (ks * a_s / psi_s - 1) / ra_s
           + (ks * b_s / psi_s - 1) / rb_s + 1 / Rs_)
q_s = sp.exp(-ks * Rs_)
dk_dR = -q_s * ks / (1 + q_s * Rs_)


def total_derivative(expr):
    return sp.diff(expr, Rs_) + dk_dR * sp.diff(expr, ks)


derivatives = sp.lambdify(
    (xs, zs, Rs_, ks),
    [total_derivative(e_loc_s), total_derivative(2 * sp.log(psi_s))],
    "numpy", cse=True)

# ---------- energy, slope and limiting variance by quadrature --------------
zeta0 = zeta_cusp(R0)
q0 = np.exp(-zeta0 * R0)
assert abs(zeta0 - 1 - q0) < 1e-12
energy0, sigma2 = energy_and_variance(R0, zeta0)
assert abs(energy0 - float(closed_energy(R0))) < 1e-6
slope = float(mp.diff(closed_energy, R0))
third = float(mp.diff(closed_energy, R0, 3))

x2, z, vol = grid(R0, 1e-7)
psi, e_loc = psi_and_local_energy(x2, z, R0, zeta0)
prob = vol * psi**2
prob = prob / prob.sum()
de_loc, dlog = derivatives(np.sqrt(x2), z, R0, zeta0)
slope_estimator = np.sum(prob * (de_loc + (e_loc - energy0) * dlog))
assert abs(slope_estimator - slope) < 1e-5
g0 = de_loc - slope + (e_loc - energy0) * (dlog - np.sum(prob * dlog))
V0 = np.sum(prob * g0**2)

# ---------- small-h behaviour with the cusp --------------------------------
linear_formula = 4 * np.pi / 9 * density_at_proton(R0, zeta0) * q0**2
h1 = 1e-3
v1, v2, v4 = (correlated_variance(R0, f * h1, zeta_cusp) for f in (1, 2, 4))
linear_numeric = 2 * (v1 - v2) / h1 - (v2 - v4) / (2 * h1)
assert abs(linear_numeric / linear_formula - 1) < 0.05
assert abs((v1 + linear_formula * h1) / V0 - 1) < 1e-3

# ---------- growth as 1/h without the cusp ---------------------------------
C = 1 - 1 / (1 + np.exp(-R0))
nocusp_formula = 2 * np.pi * density_at_proton(R0, 1.0) * C**2
nocusp = {h: correlated_variance(R0, h, zeta_fixed)
          for h in (1e-1, 1e-2, 1e-3, 1e-4)}
assert abs(1e-4 * nocusp[1e-4] / nocusp_formula - 1) < 0.02

# ---------- Monte Carlo replicas -------------------------------------------
rng = np.random.default_rng(20)
REPLICAS, N = 600, 1000


def sample(R, zeta):
    """Exact uncorrelated points from psi^2 by rejection."""
    total = REPLICAS * N
    n = int(1.45 * total)
    r = rng.gamma(3.0, 1 / (2 * zeta), n)
    c = rng.uniform(-1, 1, n)
    zz = r * c + R / 2 * rng.choice((-1.0, 1.0), n)
    xx = r**2 * (1 - c**2)
    a = np.exp(-zeta * np.sqrt(xx + (zz - R / 2) ** 2))
    b = np.exp(-zeta * np.sqrt(xx + (zz + R / 2) ** 2))
    keep = rng.random(n) < (a + b) ** 2 / (2 * (a**2 + b**2))
    xx, zz = xx[keep], zz[keep]
    assert len(xx) >= total
    return xx[:total].reshape(REPLICAS, N), zz[:total].reshape(REPLICAS, N)


rows = []
for h in (0.1, 0.03, 0.01, 0.001):
    means, variances = [], []
    for Rs in (R0 + h, R0 - h):
        zeta = zeta_cusp(Rs)
        xx, zz = sample(Rs, zeta)
        means.append(psi_and_local_energy(xx, zz, Rs, zeta)[1].mean(axis=1))
        variances.append(energy_and_variance(Rs, zeta)[1])
    ind_mc = N * np.var((means[0] - means[1]) / (2 * h), ddof=1)
    ind_law = sum(variances) / (4 * h**2)

    xx, zz = sample(R0, zeta0)
    psi0 = psi_and_local_energy(xx, zz, R0, zeta0)[0]
    reweighted, pooled = [], []
    for Rs in (R0 + h, R0 - h):
        psi_s_, el = psi_and_local_energy(xx, zz, Rs, zeta_cusp(Rs))
        w = (psi_s_ / psi0) ** 2
        reweighted.append((w * el).sum(axis=1) / w.sum(axis=1))
        pooled.append((w * el).sum() / w.sum())
    cor_mc = N * np.var((reweighted[0] - reweighted[1]) / (2 * h), ddof=1)
    cor_law = correlated_variance(R0, h, zeta_cusp)
    decorrelation = 1 - np.corrcoef(reweighted[0], reweighted[1])[0, 1]
    slope_mc = (pooled[0] - pooled[1]) / (2 * h)
    slope_fd = float((closed_energy(R0 + h) - closed_energy(R0 - h)) / (2 * h))
    # a variance from 600 replicas has a relative standard error near 6 percent
    assert abs(ind_mc / ind_law - 1) < 0.25
    assert abs(cor_mc / cor_law - 1) < 0.25
    assert abs(slope_mc - slope_fd) < 5 * np.sqrt(cor_law / (REPLICAS * N))
    rows.append((h, ind_mc, ind_law, cor_mc, cor_law, decorrelation, slope_mc))

# ---------- best displacement for independent runs -------------------------
N_BIG = 1e6
h_opt = (9 * sigma2 / (N_BIG * third**2)) ** (1 / 6)
rms_opt = abs(third) * h_opt**2 / np.sqrt(12)


def mean_square_error(log_h):
    h = float(np.exp(log_h))
    s2 = sum(energy_and_variance(R, zeta_cusp(R))[1] for R in (R0 + h, R0 - h))
    fd = float((closed_energy(R0 + h) - closed_energy(R0 - h)) / (2 * h))
    return s2 / (4 * h**2 * N_BIG) + (fd - slope) ** 2


best = minimize_scalar(mean_square_error, method="bounded",
                       bounds=(np.log(h_opt / 4), np.log(h_opt * 4)))
assert abs(np.exp(best.x) / h_opt - 1) < 0.05
assert abs(np.sqrt(best.fun) / rms_opt - 1) < 0.05

# ---------- output ---------------------------------------------------------
unit = "(hartree/bohr)^2"
to_ev = HARTREE_EV / BOHR_ANGSTROM
print(f"R = {R0:.1f} bohr; zeta = {zeta0:.5f} 1/bohr; q = {q0:.5f}")
print(f"variational energy E = {energy0:.6f} hartree")
print(f"slope dE/dR, closed form = {slope:.6f} hartree/bohr")
print(f"slope dE/dR, limiting estimator = {slope_estimator:.6f} hartree/bohr")
print(f"slope dE/dR = {slope * to_ev:.4f} eV/angstrom")
print(f"third derivative of E = {third:.5f} hartree/bohr^3")
print(f"variance of E_L = {sigma2:.6f} hartree^2")
print(f"density at a proton = {density_at_proton(R0, zeta0):.5f} 1/bohr^3")
print(f"limiting correlated variance V0 = {V0:.6f} {unit}")
print(f"linear coefficient, formula = {linear_formula:.6f} hartree^2/bohr^3")
print(f"linear coefficient, quadrature = {linear_numeric:.6f} hartree^2/bohr^3")
print(f"Monte Carlo: {REPLICAS} replicas of N = {N} points")
print(f"N Var D below in {unit}; MC = replicas, law = quadrature")
for h, im, il, cm, cl, dec, sm in rows:
    print(f"h = {h:.3f} bohr: independent MC {im:.5g}, law {il:.5g}")
    print(f"   correlated MC {cm:.5f}, law {cl:.5f}; ratio of laws {il/cl:.4g}")
    print(f"   1 - correlation of E+ and E- = {dec:.3e}")
    print(f"   pooled correlated slope = {sm:.5f} hartree/bohr")
print(f"no cusp (zeta = 1 1/bohr): C = {C:.5f} hartree bohr")
for h, v in nocusp.items():
    print(f"   h = {h:.4f} bohr: N Var D = {v:.5g} {unit}")
print(f"   limit of h N Var D, formula = {nocusp_formula:.6f} hartree^2/bohr")
print(f"   h N Var D at h = 0.0001 bohr = {1e-4 * nocusp[1e-4]:.6f} hartree^2/bohr")
print(f"points per run for the error comparison = {N_BIG:.0f}")
print(f"best h, independent runs, formula = {h_opt:.4f} bohr")
print(f"best h, independent runs, minimized = {np.exp(best.x):.4f} bohr")
print(f"rms error there, formula = {rms_opt:.3e} hartree/bohr")
print(f"rms error there, minimized = {np.sqrt(best.fun):.3e} hartree/bohr")
print(f"correlated standard error = {np.sqrt(V0 / N_BIG):.3e} hartree/bohr")
print(f"finite-difference part of the bias at h = 0.001 bohr = {third * 1e-6 / 6:.2e} hartree/bohr")
print("all good")
```

Printed output:

```
R = 2.0 bohr; zeta = 1.10886 1/bohr; q = 0.10886
variational energy E = -0.576831 hartree
slope dE/dR, closed form = -0.015040 hartree/bohr
slope dE/dR, limiting estimator = -0.015040 hartree/bohr
slope dE/dR = -0.7734 eV/angstrom
third derivative of E = -0.26257 hartree/bohr^3
variance of E_L = 0.026312 hartree^2
density at a proton = 0.17453 1/bohr^3
limiting correlated variance V0 = 0.025412 (hartree/bohr)^2
linear coefficient, formula = 0.002888 hartree^2/bohr^3
linear coefficient, quadrature = 0.002892 hartree^2/bohr^3
Monte Carlo: 600 replicas of N = 1000 points
N Var D below in (hartree/bohr)^2; MC = replicas, law = quadrature
h = 0.100 bohr: independent MC 1.3558, law 1.3223
   correlated MC 0.02354, law 0.02518; ratio of laws 52.52
   1 - correlation of E+ and E- = 1.283e-02
   pooled correlated slope = -0.01536 hartree/bohr
h = 0.030 bohr: independent MC 15.556, law 14.624
   correlated MC 0.02603, law 0.02533; ratio of laws 577.4
   1 - correlation of E+ and E- = 1.079e-03
   pooled correlated slope = -0.01508 hartree/bohr
h = 0.010 bohr: independent MC 138.49, law 131.57
   correlated MC 0.02525, law 0.02538; ratio of laws 5183
   1 - correlation of E+ and E- = 1.276e-04
   pooled correlated slope = -0.01484 hartree/bohr
h = 0.001 bohr: independent MC 13364, law 13156
   correlated MC 0.02857, law 0.02541; ratio of laws 5.178e+05
   1 - correlation of E+ and E- = 1.264e-06
   pooled correlated slope = -0.01525 hartree/bohr
no cusp (zeta = 1 1/bohr): C = 0.11920 hartree bohr
   h = 0.1000 bohr: N Var D = 0.16473 (hartree/bohr)^2
   h = 0.0100 bohr: N Var D = 1.2185 (hartree/bohr)^2
   h = 0.0010 bohr: N Var D = 11.625 (hartree/bohr)^2
   h = 0.0001 bohr: N Var D = 115.55 (hartree/bohr)^2
   limit of h N Var D, formula = 0.011545 hartree^2/bohr
   h N Var D at h = 0.0001 bohr = 0.011555 hartree^2/bohr
points per run for the error comparison = 1000000
best h, independent runs, formula = 0.1228 bohr
best h, independent runs, minimized = 0.1225 bohr
rms error there, formula = 1.144e-03 hartree/bohr
rms error there, minimized = 1.148e-03 hartree/bohr
correlated standard error = 1.594e-04 hartree/bohr
finite-difference part of the bias at h = 0.001 bohr = -4.38e-08 hartree/bohr
all good
```
